# Spin products as a complete orthonormal basis for binary alloy energies: a program that tests the result

```python
"""
Result under test: on N binary sites (spin +1 = A, -1 = B) the products of
spins over all subsets of sites ("clusters") are a complete orthonormal basis
for the uniform average over configurations.  Every energy function E is then
E = sum_c V_c * product_c, with V_c = average of product_c * E.

Model: a ring of N atoms.  A bond has energy e, stiffness k and misfit d
(natural length minus lattice spacing), all set by its two species.  Each atom
is held to its site by a spring of stiffness K_SITE; u are displacements.
Energies are in eV, lengths in angstrom; results are printed in meV.
"""
import itertools
import numpy as np
from scipy.optimize import minimize

N = 8
K_SITE = 2.0
# key: sum of the two spins; value: (e, k, d)
BONDS = {2: (-0.50, 4.0, -0.10), 0: (-0.54, 3.0, 0.02), -2: (-0.46, 2.0, 0.10)}
NAMES = {2: "AA", 0: "AB", -2: "BB"}
MEV = 1000.0


def bond_data(s):
    return np.array([BONDS[int(t)] for t in s + np.roll(s, -1)]).T


def total_energy(u, s):
    e, k, d = bond_data(s)
    stretch = np.roll(u, -1) - u - d
    return np.sum(e + 0.5 * k * stretch**2) + 0.5 * K_SITE * np.sum(u**2)


DIFF = np.roll(np.eye(N), 1, axis=1) - np.eye(N)


def relaxed_displacements(s):
    e, k, d = bond_data(s)
    hessian = K_SITE * np.eye(N) + DIFF.T @ (k[:, None] * DIFF)
    return np.linalg.solve(hessian, DIFF.T @ (k * d))


spins = np.array(list(itertools.product([1, -1], repeat=N)))
n_conf = len(spins)
clusters = [c for n in range(N + 1) for c in itertools.combinations(range(N), n)]
order = np.array([len(c) for c in clusters])
where = {c: j for j, c in enumerate(clusters)}
phi = np.array([spins[:, list(c)].prod(axis=1) for c in clusters]).T

# Orthonormality and completeness, in exact integer arithmetic
identity = n_conf * np.eye(n_conf, dtype=int)
gram = phi.T @ phi
kernel = phi @ phi.T
assert np.array_equal(gram, identity)
assert np.array_equal(kernel, identity)

# Energies of all configurations, rigid and relaxed
E_rigid = np.array([total_energy(np.zeros(N), s) for s in spins])
E = np.array([total_energy(relaxed_displacements(s), s) for s in spins])
example = np.array([1 if x == "A" else -1 for x in "AAABBABB"])
i_ex = int(np.where((spins == example).all(axis=1))[0][0])
numerical = minimize(total_energy, np.zeros(N), args=(example,), method="BFGS")
assert abs(numerical.fun - E[i_ex]) < 1e-7  # finite-difference gradients
assert np.all(E <= E_rigid + 1e-12)

# Projections against a direct linear solve, and exact reconstruction
V = phi.T @ E / n_conf
assert np.allclose(V, np.linalg.solve(phi.astype(float), E), atol=1e-11)
assert np.allclose(phi @ V, E, atol=1e-11)


def environment_averages(c):
    result = {}
    for values in itertools.product([1, -1], repeat=len(c)):
        chosen = (spins[:, list(c)] == np.array(values)).all(axis=1)
        result[values] = E[chosen].mean()
    return result


for c in clusters:
    if 1 <= len(c) <= 4:
        av = environment_averages(c)
        signed = sum(np.prod(v) * a for v, a in av.items()) / 2**len(c)
        assert abs(signed - V[where[c]]) < 1e-11

# Rigid lattice: only empty, point and nearest-neighbour terms
w = {t: e + 0.5 * k * d**2 for t, (e, k, d) in BONDS.items()}
V_rigid = phi.T @ E_rigid / n_conf
near = [tuple(sorted((i, (i + 1) % N))) for i in range(N)]
expected = np.zeros(n_conf)
expected[where[()]] = N * (w[2] + w[-2] + 2 * w[0]) / 4
for i in range(N):
    expected[where[(i,)]] = (w[2] - w[-2]) / 2
    expected[where[near[i]]] = (w[2] + w[-2] - 2 * w[0]) / 4
assert np.allclose(V_rigid, expected, atol=1e-11)
beyond = np.array([len(c) >= 2 and c not in near for c in clusters])
assert np.max(np.abs(V[beyond])) > 1e-5

# Symmetry of the energy, and of the interactions
powers = 2 ** np.arange(N)[::-1]
for image in (np.roll(spins, 1, axis=1), spins[:, ::-1]):
    assert np.allclose(E[((1 - image) // 2) @ powers], E, atol=1e-11)


def representative(c):
    return min(tuple(sorted((sign * i + t) % N for i in c))
               for sign in (1, -1) for t in range(N))


orbits = {}
for j, c in enumerate(clusters):
    orbits.setdefault(representative(c), []).append(j)
J = {r: V[members].mean() for r, members in orbits.items()}
assert all(np.ptp(V[members]) < 1e-11 for members in orbits.values())
per_site = sum(len(m) / N * J[r] * phi[:, m].mean(axis=1)
               for r, m in orbits.items())
assert np.allclose(per_site, E / N, atol=1e-11)

# Truncation at pairs: Parseval, least squares, and a restricted fit
omitted = order > 2
rms_full = np.sqrt(np.mean((E - phi[:, ~omitted] @ V[~omitted])**2))
rms_parseval = np.sqrt(np.sum(V[omitted]**2))
assert abs(rms_full - rms_parseval) < 1e-11
assert abs(np.var(E) - np.sum(V[1:]**2)) < 1e-11
kept = [r for r in orbits if len(r) <= 2]
X = np.array([phi[:, orbits[r]].sum(axis=1) for r in kept]).T.astype(float)
J_kept = np.array([J[r] for r in kept])
fit_all = np.linalg.lstsq(X, E, rcond=None)[0]
assert np.allclose(fit_all, J_kept, atol=1e-11)
rich = (spins == -1).sum(axis=1) <= 3
assert np.linalg.matrix_rank(X[rich]) == len(kept)
fit_rich = np.linalg.lstsq(X[rich], E[rich], rcond=None)[0]
XtX = X[rich].T @ X[rich]
shift = np.linalg.solve(XtX, X[rich].T @ (phi[rich][:, omitted] @ V[omitted]))
assert np.allclose(fit_rich, J_kept + shift, atol=1e-10)
rms_rich = np.sqrt(np.mean((E - X @ fit_rich)**2))
assert rms_rich > rms_full

# Another weight: independent sites with mean spin m
m = 0.5
weight = np.prod((1 + m * spins) / 2, axis=1)
scaled = (spins - m) / np.sqrt(1 - m**2)
phi_m = np.array([scaled[:, list(c)].prod(axis=1) for c in clusters]).T
assert np.allclose(phi_m.T @ (weight[:, None] * phi_m), np.eye(n_conf), atol=1e-10)
V_m = (phi_m.T @ (weight * E)) / (1 - m**2)**(order / 2)
from_V = np.array([sum(m**(len(b) - len(a)) * V[j]
                       for j, b in enumerate(clusters) if set(a) <= set(b))
                   for a in clusters])
assert np.allclose(V_m, from_V, atol=1e-9)
half = spins.sum(axis=1) == 0
overlap = np.mean(spins[half, 0] * spins[half, 1])
assert abs(overlap + 1 / (N - 1)) < 1e-12

# Report
print(f"sites {N}, configurations {n_conf}, clusters {len(clusters)}, "
      f"orbits {len(orbits)}")
print(f"site spring: {K_SITE:.1f} eV/A^2")
for t, (e, k, d) in BONDS.items():
    print(f"bond {NAMES[t]}: e = {e:.2f} eV, k = {k:.1f} eV/A^2, "
          f"d = {d:+.2f} A, rigid w = {w[t]:.4f} eV")
print("max deviation of Gram matrix from identity:",
      np.max(np.abs(gram - identity)) / n_conf)
print("max deviation of completeness kernel from identity:",
      np.max(np.abs(kernel - identity)) / n_conf)
print(f"max reconstruction error: {MEV*np.max(np.abs(phi @ V - E)):.1e} meV")
print("interaction per cluster: sites, orbit size, rigid, relaxed (meV)")
for r, members in orbits.items():
    if len(r) <= 3 or r == (0, 1, 2, 3):
        print(f"  {str(r):13s} {len(members):2d} "
              f"{MEV*V_rigid[members].mean() + 0.0:12.4f} {MEV*J[r]:12.4f}")
print(f"largest relaxed |V| beyond nearest-neighbour pairs: "
      f"{MEV*np.max(np.abs(V[beyond])):.4f} meV")
print("environment-averaged energies for neighbours 0,1:")
for values, a in environment_averages((0, 1)).items():
    label = "".join("A" if v == 1 else "B" for v in values)
    print(f"  {label}: {MEV*a:.4f} meV")
print(f"standard deviation of E: {MEV*np.std(E):.4f} meV")
print("root of summed V^2 by number of sites in cluster (meV):")
for n in range(1, N + 1):
    print(f"  {n}: {MEV*np.sqrt(np.sum(V[order == n]**2)):.4g}")
print(f"AAABBABB: rigid {MEV*E_rigid[i_ex]:.4f}, relaxed {MEV*E[i_ex]:.4f} meV")
print("AAABBABB: expansion up to n-site clusters (meV):")
for n in (0, 1, 2, 3, 4, N):
    print(f"  n = {n}: {MEV*(phi[i_ex, order <= n] @ V[order <= n]):.4f}")
print(f"pair truncation, rms error: direct {MEV*rms_full:.4f}, "
      f"from omitted V {MEV*rms_parseval:.4f} meV")
i_nn = kept.index((0, 1))
print(f"fit to {rich.sum()} configurations with at most 3 B: "
      f"V_nn = {MEV*fit_rich[i_nn]:.4f} meV")
print(f"  rms error of that fit over all configurations: {MEV*rms_rich:.4f} meV")
print(f"weight with mean spin {m}: nearest-neighbour coefficient "
      f"{MEV*V_m[where[(0, 1)]]:.4f} meV")
print(f"mean of s0*s1 at exactly half filling: {overlap:.6f}")
print("verified")
```

Output:

```
sites 8, configurations 256, clusters 256, orbits 30
site spring: 2.0 eV/A^2
bond AA: e = -0.50 eV, k = 4.0 eV/A^2, d = -0.10 A, rigid w = -0.4800 eV
bond AB: e = -0.54 eV, k = 3.0 eV/A^2, d = +0.02 A, rigid w = -0.5394 eV
bond BB: e = -0.46 eV, k = 2.0 eV/A^2, d = +0.10 A, rigid w = -0.4500 eV
max deviation of Gram matrix from identity: 0.0
max deviation of completeness kernel from identity: 0.0
max reconstruction error: 8.0e-12 meV
interaction per cluster: sites, orbit size, rigid, relaxed (meV)
  ()             1   -4017.6000   -4047.0692
  (0,)           8     -15.0000     -18.3093
  (0, 1)         8      37.2000      35.6446
  (0, 2)         8      -0.0000       2.8397
  (0, 3)         8       0.0000       1.4300
  (0, 4)         4      -0.0000       1.0662
  (0, 1, 2)      8       0.0000       1.4911
  (0, 1, 3)     16       0.0000       0.4901
  (0, 1, 4)     16       0.0000       0.2841
  (0, 2, 4)      8      -0.0000       0.1398
  (0, 2, 5)      8       0.0000       0.1034
  (0, 1, 2, 3)   8       0.0000       0.1520
largest relaxed |V| beyond nearest-neighbour pairs: 2.8397 meV
environment-averaged energies for neighbours 0,1:
  AA: -4048.0432 meV
  AB: -4082.7137 meV
  BA: -4082.7137 meV
  BB: -3974.8060 meV
standard deviation of E: 113.8200 meV
root of summed V^2 by number of sites in cluster (meV):
  1: 51.79
  2: 101.2
  3: 4.813
  4: 0.54
  5: 0.03032
  6: 0.001176
  7: 0.0002848
  8: 1.983e-05
AAABBABB: rigid -4017.6000, relaxed -4055.7333 meV
AAABBABB: expansion up to n-site clusters (meV):
  n = 0: -4047.0692
  n = 1: -4047.0692
  n = 2: -4058.4279
  n = 3: -4055.9701
  n = 4: -4055.7505
  n = 8: -4055.7333
pair truncation, rms error: direct 4.8432, from omitted V 4.8432 meV
fit to 93 configurations with at most 3 B: V_nn = 39.2128 meV
  rms error of that fit over all configurations: 30.8462 meV
weight with mean spin 0.5: nearest-neighbour coefficient 38.1575 meV
mean of s0*s1 at exactly half filling: -0.142857
verified
```
